Maximum oscillation frequency of a junction transistor from Mason's unilateral gain

1. Premises and conventions

Small signals vary as exp(jωt), with ω = 2πf and peak amplitudes as phasors. The emitter is common, port 1 is base–emitter and port 2 is collector–emitter. Currents count as positive into the ports, so i₁ = y₁₁v₁ + y₁₂v₂ and i₂ = y₂₁v₁ + y₂₂v₂. A star is the complex conjugate and a dagger the conjugate transpose.

The hybrid-pi transistor has an inner base node b′, with these elements:

- a resistance R_B from the base terminal to b′;
- a conductance g_π and a capacitance C_π in parallel from b′ to the emitter;
- the collector junction capacitance C_jC from b′ to the collector;
- a current g v from collector to emitter, where v is the voltage of b′ against the emitter.

The transconductance g is real and independent of frequency. Output conductance and the series resistances of emitter and collector are set to zero. R_B, g, C_π and C_jC are positive, and g_π ≥ 0. The abbreviations are

C = C_π + C_jC, Y₀ = g_π + jωC, P = g + g_π + jωC_π.

Mason's unilateral gain is

U = |y₂₁ − y₁₂|² / {4[Re y₁₁ Re y₂₂ − Re y₁₂ Re y₂₁]}.   (1)

2. Why U = 1 marks the limit of oscillation

The mean power absorbed by the two-port is ½ Re(v₁*i₁ + v₂*i₂) = ½ v†Hv, with H = (Y + Y†)/2. The diagonal elements of H are Re y₁₁ and Re y₂₂, and its upper off-diagonal element is (y₁₂ + y₂₁*)/2. For Re y₁₁ > 0, H is therefore positive definite if and only if

4 Re y₁₁ Re y₂₂ > |y₁₂ + y₂₁*|².

Expanding both squares gives

|y₁₂ + y₂₁*|² = |y₂₁ − y₁₂|² + 4 Re y₁₂ Re y₂₁.   (2)

When the denominator of (1) is positive, the condition thus reads U < 1.

If U < 1, every nonzero pair of port voltages makes the transistor absorb power. A passive network joined to both ports cannot supply that power, so no steady oscillation exists at this frequency.

If U > 1, some v gives v†Hv < 0. Let w = −Yv, the currents which an external network must accept. Then Re(w†v) = −v†Hv > 0. The network with admittance matrix Y_L = ww†/(w†v) satisfies Y_L v = w. It is passive, because Y_L + Y_L† = 2ww† Re(w†v)/|w†v|² has no negative eigenvalue. Transistor and network together then satisfy Kirchhoff's current law with nonzero v, which is a steady oscillation. The maximum oscillation frequency f_max is therefore the frequency at which U falls through one.

3. The impedance form

Let Z = Y⁻¹ and Δ = det Y. Inversion of a 2×2 matrix gives z₂₁ − z₁₂ = −(y₂₁ − y₁₂)/Δ. Also Z + Z* = Z(Y* + Y)Z*, where the star conjugates each element without transposing. Taking determinants gives det(Re Z) = det(Re Y)/|Δ|². The factors |Δ|² cancel in (1), so

U = |z₂₁ − z₁₂|² / {4[Re z₁₁ Re z₂₂ − Re z₁₂ Re z₂₁]}.   (3)

This form suits the transistor because a series base resistance adds to z₁₁ and to no other element.

4. Unilateral gain of the hybrid-pi transistor

Without R_B, the admittances are

y₁₁ = Y₀, y₁₂ = −jωC_jC, y₂₁ = g − jωC_jC, y₂₂ = jωC_jC.

Their determinant is jωC_jC(Y₀ + g − jωC_jC) = jωC_jC P. Inverting, and then adding R_B to z₁₁, gives

z₁₁ = R_B + 1/P,
z₁₂ = 1/P,
z₂₁ = (jωC_jC − g)/(jωC_jC P),
z₂₂ = Y₀/(jωC_jC P).   (4)

The difference z₂₂ − z₂₁ equals (Y₀ − jωC_jC + g)/(jωC_jC P) = 1/(jωC_jC), which is imaginary. Hence Re z₂₁ = Re z₂₂. Since z₁₁ and z₁₂ differ by R_B, the bracket in (3) collapses:

(R_B + Re 1/P) Re z₂₂ − (Re 1/P) Re z₂₂ = R_B Re z₂₂.   (5)

To find Re z₂₂, multiply its numerator and denominator by P*. The imaginary part of Y₀P* is

ωC(g + g_π) − ωC_π g_π = ω(gC + g_π C_jC).

Division by jωC_jC turns this imaginary part into the real part of the quotient, so

Re z₂₂ = (gC + g_π C_jC)/(C_jC |P|²).

The numerator of (3) is |g/(jωC_jC P)|² = g²/(ω²C_jC²|P|²). The factor |P|² cancels, leaving

U = g² / {4ω²R_B C_jC (gC + g_π C_jC)}.   (6)

5. Introducing the transit frequency

With the output short-circuited, the current gain is h₂₁ = i₂/i₁ = (g − jωC_jC)/Y₀. The resistance R_B does not enter, because the same i₁ passes through it. The reciprocal has the imaginary part

Im(1/h₂₁) = ω(gC + g_π C_jC)/(g² + ω²C_jC²).

Define the transit frequency from its initial slope: 1/(2πf_T) is the limit of Im(1/h₂₁)/ω as ω → 0. Then

2πf_T = g²/(gC + g_π C_jC),   (7)

which becomes g/C for g_π = 0. Inserting (7) in (6) gives U = 2πf_T/(4ω²R_B C_jC), and with ω = 2πf

U = f_T/(8πR_B C_jC f²).   (8)

The denominator of (1) is positive, since (8) is positive. Re y₁₁ is positive too, because 1/y₁₁ = R_B + 1/Y₀. Section 2 therefore applies, and setting U = 1 yields

f_max = √[f_T/(8πR_B C_jC)].   (9)

6. The gain after explicit unilateralisation

The name of U can be justified on this same circuit. If y₁₂ = 0, the input absorbs ½|v₁|² Re y₁₁. The output is a current source y₂₁v₁ with internal admittance y₂₂, and a conjugately matched load receives |y₂₁v₁|²/(8 Re y₂₂). The greatest power gain is therefore |y₂₁|²/(4 Re y₁₁ Re y₂₂), which is (1) at y₁₂ = 0.

To reach y₁₂ = 0, first place an inductive reactance X = C/(ωC_πC_jC) in series with the collector. This replaces z₂₂ by z₂₂ + jX. From (4), the new determinant of Z is −K/(jωC_jC P), with the real number

K = (C/C_π)[1 + R_B(g + g_π)] − 1 − R_B g_π,

which is positive because C > C_π. Inverting the new matrix gives

y₁₁ = [C(g + g_π)/C_π − g_π]/K,
y₁₂ = jωC_jC/K,
y₂₁ = (jωC_jC − g)/K,
y₂₂ = −jωC_jC(1 + R_B P)/K.   (10)

Next connect a capacitance C_jC/K between the two outer ports. It adds −jωC_jC/K to both y₁₂ and y₂₁, so y₁₂ vanishes and y₂₁ becomes −g/K. The real parts of y₁₁ and y₂₂ are unchanged, and Re y₂₂ = ω²R_B C_πC_jC/K. The matched gain is then

g² / {4ω²R_B C_jC [C(g + g_π) − C_π g_π]}.

The square bracket equals gC + g_π C_jC, so this gain is the U of (6).

7. A base resistance spread under the emitter

Let the base be a network of resistors, and let a fraction p_k of each of g, g_π, C_π and C_jC sit at its node k, with Σp_k = 1. Node k draws the base current p_k(Y₀v_k − jωC_jC v₂). Define the mean base voltage v̄ = Σp_k v_k. Summing over the nodes gives

i₁ = Y₀v̄ − jωC_jC v₂, i₂ = g v̄ + jωC_jC(v₂ − v̄).   (11)

These are the equations of the hybrid-pi circuit with v̄ as the voltage of b′. The relation between v₁ and v̄ remains to be found.

Let a = jωC_jC v₂/Y₀. The node current is p_kY₀(v_k − a). Subtracting a from all base voltages leaves the resistor currents unaltered, so the network acts as a one-port driven by v₁ − a. Write its input impedance as Z_b + 1/Y₀, which defines Z_b. By (11), v̄ − a = i₁/Y₀. Therefore

v₁ = a + i₁/Y₀ + Z_b i₁ = v̄ + Z_b i₁.   (12)

The impedance Z_b takes the place of R_B. In (5) its real part alone appears, and (8) holds with

R_B(ω) = Re Z_b(ω).   (13)

Consider now an emitter finger of width w_E and length L between two base fingers, with uniform current and a base sheet resistance R_s under the emitter. By symmetry no base current crosses the midplane. A transistor with n such fingers is then 2n equal half-stripes in parallel, with total lateral resistance

r = R_s(w_E/2)/(2nL) = R_s w_E/(4nL).

Let u run from 0 at the emitter edge to 1 at the midplane. Ohm's law and current continuity give d²(v − a)/du² = θ²(v − a), with θ² = rY₀. The slope vanishes at u = 1, so v − a is proportional to cosh[θ(1 − u)]. The edge current is −(1/r)dv/du at u = 0, and the input impedance is r/(θ tanh θ) = θ coth θ/Y₀.

From here on g_π = 0, so Y₀ = jωC and θ = (1 + j)s, with s = √(ωrC/2). If a link resistance R_x lies between the base metal and the emitter edges, taking the real part gives

R_B(ω) = R_x + r (sinh 2s − sin 2s)/[2s(cosh 2s − cos 2s)].   (14)

For s → 0 the fraction tends to 1/3, and

R_B(0) = R_x + r/3 = R_x + R_s w_E/(12nL).   (15)

The partial fractions of the hyperbolic cotangent give another form of (14), with q = ωrC and the sum over m = 1, 2, 3, …:

R_B(ω) = R_x + 2r Σ m²π²/(q² + m⁴π⁴).   (16)

Each term falls with frequency, whereas each term multiplied by ω² rises. Thus U, which is proportional to 1/[ω²R_B(ω)], falls steadily and crosses one once. Because R_B(ω) < R_B(0) for ω > 0, this crossing lies above the frequency obtained by extending the low-frequency law U ∝ 1/f² to U = 1.

8. Unequal capacitances and the distributed product

Part of the collector junction lies outside the emitter, so the proportional shares of section 7 must be relaxed. Let node k carry a total capacitance C_k, of which c_k leads to the collector, and a transconductance g_k. Let C, C_jC and g now denote the sums over all nodes. The resistors form a tree that starts at the base terminal. R_kj is the resistance common to the paths from the terminal to nodes k and j. Then

v_k = v₁ − Σ_j R_kj i_j, i_k = jω(C_k v_k − c_k v₂).   (17)

For v₁ = 0 and v₂ = 1, the first-order solution is v_k = jωΣ_j R_kj c_j. Summing the node currents gives

y₁₂ = −jωC_jC − ω²S + O(ω³), S = Σ_k Σ_j C_k R_kj c_j.   (18)

The other parameters are y₁₁ = jωC + O(ω²), y₂₁ = g + O(ω) and y₂₂ = O(ω). The real parts are even in ω, because reversing ω conjugates Y. So Re y₁₁ and Re y₂₂ are both O(ω²), and their product is O(ω⁴). The bracket in (1) becomes gω²S + O(ω⁴), and as ω → 0

ω²U → g/(4S).   (19)

The slope definition of section 5 gives f_T = g/(2πC). Equation (19) therefore has the form of (8) at low frequency if the product R_B C_jC is read as

(R_B C_jC) = S/C = Σ_j c_j R̄_j, R̄_j = Σ_k R_jk C_k/C.   (20)

Each collector capacitance is multiplied by the base resistance that it shares with the charging current, averaged over the places where that current is drawn. A resistor contributes to R_kj when it feeds both k and j. Hence S is also the sum over resistors of resistance × total capacitance fed × collector capacitance fed.

Extending the low-frequency law to U = 1 defines the extrapolated frequency

f_ext = √[f_T/(8π(R_B C_jC))] = √(g/S)/(4π).   (21)

For the lumped circuit of section 4, f_ext and f_max coincide, since (8) holds at all frequencies.

A collector capacitance C_x directly at the base terminal has zero charging resistance. It enters C and lowers f_T, but it leaves S unchanged. At any frequency it adds imaginary terms to Y and equal terms to y₁₂ and y₂₁, so U in (1) is unaffected. Both f_ext and f_max are therefore independent of C_x.

9. Illustration: an interdigitated silicon npn transistor

A model transistor has 4 emitter fingers, each 1 µm wide and 20 µm long, between base fingers. It carries a collector current I_C = 8 mA at 300 K. The assumed parameters are:

- base sheet resistance under the emitter, R_s = 8000 Ω per square;
- link resistance of all fingers in parallel, R_x = 10 Ω;
- forward transit time, τ_F = 8 ps;
- emitter junction capacitance, C_jE = 120 fF;
- collector depletion width, W = 0.5 µm;
- collector junction area outside the emitters, A_x = 150 µm², with its capacitance placed at the base terminal.

The static dielectric constant of silicon is ε_r = 11.7 (compiled value, Ioffe Institute).

The model takes I_C proportional to exp(qV/k_BT), where V is the base–emitter voltage. Differentiation gives g = qI_C/(k_BT) = 0.309 A/V. A parallel-plate depletion layer has the capacitance ε_rε₀/W per area. This gives c_i = 16.6 fF under the emitters and C_x = 31.1 fF outside them. The stored charge I_Cτ_F contributes gτ_F, so the capacitance fed through the base resistance is

C_i = gτ_F + C_jE + c_i = 2.61 pF.

The total is C = C_i + C_x = 2.64 pF, and f_T = g/(2πC) = 18.6 GHz.

The half-stripes have r = 25.0 Ω in parallel, and (15) gives R_B(0) = 18.3 Ω. All of C_i and c_i is fed through R_x, and both are spread uniformly along r. Hence S = C_i c_i(R_x + r/3), and the distributed product is

(R_B C_jC) = R_B(0) c_i C_i/C = 0.300 ps.

Equation (21) then gives f_ext = 49.7 GHz.

The oscillation limit of the distributed model follows from U = 1 with the frequency-dependent resistance (14), where C is replaced by C_i. Since C_x does not affect U, the condition is

(f_max/f_ext)² R_B(2πf_max)/R_B(0) = 1.   (22)

Its numerical root is f_max = 57.6 GHz, where the effective base resistance has fallen to 13.6 Ω. For this model transistor, the low-frequency gain thus extrapolates to 49.7 GHz, and steady oscillation is possible up to 57.6 GHz.